**Bond shortening from ligand-field stabilisation in an octahedral ML$_6$ unit**

The result under test is $\delta R=-cL(1-a_2\lambda)$ with $L=n\Delta_0/(KR_s)$, $\lambda=cL/R_s$, $c=-\partial e/\partial\Delta=\langle0.4n_{t_{2g}}-0.6n_{e_g}\rangle$ and $a_2=(m+4)/2-(n+1)-n\Delta_0c'/c$, in Hartree atomic units. Here $e$ is the lowest d$^N$ multiplet of given spin, $\Delta=\Delta_0(R_s/R)^n$, and $R_s$, $K$, $m$ are the minimum, breathing force constant and Born–Landé wall exponent of the spherical ion; $B$ and $C$ are Racah parameters. The program asserts that point-charge integrals match radial quadrature with $n=5$ for a compact d shell and less for a diffuse one, that $c$ from full diagonalisation matches finite differences, the strong-field counts and the $2\times2$ formula for d$^2$ and d$^7$, and that a Cartesian Hessian gives $K=6m_L\omega^2$. It further asserts that numerical minimisation of $E(R)$ reproduces the linear estimate (5% for high spin, 15% for spin-state differences), the coefficient $a_2$, the leading relaxation energy at large $K$, and the closed forms for $R$ and $K_{\rm eff}$ at $m=9$, $n=5$. Minima of $R(N)$ at d$^3$ and d$^8$ are asserted for baseline slope 0.04 $a_0$ and their absence for slope 0.10 $a_0$. For round model parameters the output shows dips of 7.6 and 8.0 pm, high-spin to low-spin differences of 6 to 12 pm at $\Delta_0=0.05\,E_h$ (where all four low-spin states lie above high spin, so these are not jumps at a crossover), and a d$^6$ crossover that relaxation lowers from $\Delta_0=0.068$ to $0.054\,E_h$, with a jump of 13.0 pm (13.7 pm linear).

## Verification by program

```python
# Bond shortening from ligand-field stabilisation in an octahedral ML6 unit (atomic units).
# E(R) = E0(R) + e(Delta(R)), Delta = Delta0 (Rs/R)^n; E0: spherical-ion baseline, minimum Rs,
# breathing force constant K, Born-Lande wall exponent m. e: lowest d^N multiplet of given spin.
# Claims: dR = -c L, L = n Delta0/(K Rs), c = -de/dDelta = <0.4 n_t2g - 0.6 n_eg>;
# rho-1 = -lam + a2 lam^2, rho = R/Rs, lam = c L/Rs, a2 = (m+4)/2-(n+1)-n Delta c'/c;
# m=9,n=5, constant c: rho = exp(-asinh(4 lam)/4), K_eff = K rho^-7 sqrt(1+16 lam^2);
# K = 6 m_L omega^2; minima at d3, d8 need baseline slope s < 0.6 L to leading order, L held constant. B, C: Racah parameters.
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq
from sympy.physics.wigner import gaunt
from pyscf import gto

PM = pc['Bohr radius'][0] * 1e12
CM = pc['hartree-inverse meter relationship'][0] / 100
AMU = pc['atomic mass constant'][0] / pc['electron mass'][0]
K0, D0, B, C, n, m0, s0, mL = 0.5, 0.05, 0.004, 0.016, 5, 9, 0.04, 18.0
axes = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
print(f"inputs: K={K0} Eh/a0^2, Delta0={D0} Eh, B={B} Eh, C={C} Eh, n={n}, m={m0}")
print(f"inputs: Rs=4.0-{s0}(N-5) a0, ligand mass={mL} u")
print(f"conversions: 1 a0={PM:.3f} pm, 1 Eh={CM:.0f} cm^-1, 1 u={AMU:.1f} m_e")

# ---- point charges (q=1) acting on a Gaussian d shell: pyscf integrals versus quadrature
def point_charge_levels(alpha, R):
    mol = gto.M(atom='He 0 0 0', basis={'He': [[2, [alpha, 1.0]]]}, unit='Bohr', verbose=0)
    assert np.allclose(mol.intor('int1e_ovlp'), np.eye(5), atol=1e-10)
    V = np.zeros((5, 5))
    for u in axes:
        with mol.with_rinv_origin(R * u):
            V += mol.intor('int1e_rinv')
    return np.linalg.eigvalsh(V)

def G(k, alpha, R):
    w = lambda r: r**6 * np.exp(-2 * alpha * r * r)
    norm = quad(w, 0, R)[0] + quad(w, R, np.inf)[0]
    return (quad(lambda r: w(r) * r**k / R**(k + 1), 0, R)[0]
            + quad(lambda r: w(r) * R**k / r**(k + 1), R, np.inf)[0]) / norm

expo = {}
for alpha in (0.8, 0.15):
    w = point_charge_levels(alpha, 4.0)
    assert w[2] - w[0] < 1e-9 and w[4] - w[3] < 1e-9
    assert abs((w[3] - w[0]) / (5 / 3 * G(4, alpha, 4.0)) - 1) < 1e-6
    assert abs(w.mean() / (6 * G(0, alpha, 4.0)) - 1) < 1e-6
    wp, wm = point_charge_levels(alpha, 4.004), point_charge_levels(alpha, 3.996)
    expo[alpha] = -np.log((wp[3] - wp[0]) / (wm[3] - wm[0])) / np.log(4.004 / 3.996)
    print(f"point charges q=1, R=4 a0, alpha={alpha} a0^-2: Delta={w[3]-w[0]:.5f} Eh, n={expo[alpha]:.3f}")
w = point_charge_levels(0.8, 4.0)
assert abs((w[3] - w[0]) / (5 / 3 * 63 / (16 * 0.8**2) / 4.0**5) - 1) < 1e-4
assert abs(expo[0.8] - 5) < 1e-3 and expo[0.15] < 4.8

# ---- sigma-only angular overlap matrix in the Y_2m basis (e_sigma = 1)
ms = [-2, -1, 0, 1, 2]
def Y2(u):
    x, y, z = u
    a1, a2 = np.sqrt(15 / (8 * np.pi)), np.sqrt(15 / (32 * np.pi))
    return np.array([a2 * (x - 1j * y)**2, a1 * z * (x - 1j * y),
                     np.sqrt(5 / (16 * np.pi)) * (3 * z * z - 1),
                     -a1 * z * (x + 1j * y), a2 * (x + 1j * y)**2])
Vs = sum(4 * np.pi / 5 * np.outer(Y2(u).conj(), Y2(u)) for u in axes).real
lev = np.linalg.eigvalsh(Vs)
assert np.allclose(lev, [0, 0, 0, 3, 3], atol=1e-12)
print(f"sigma-only model: Delta={lev[4]-lev[0]:.3f} e_sigma, barycentre={lev.mean()/(lev[4]-lev[0]):.3f} Delta")
D1 = (Vs - lev.mean() * np.eye(5)) / (lev[4] - lev[0])

# ---- full d^N Hamiltonian
Fk = {2: 49 * (B + C / 7), 4: 441 * C / 35}
ck = {k: np.array([[np.sqrt(4 * np.pi / (2 * k + 1)) * (-1.0)**a * float(gaunt(2, k, 2, -a, a - b, b))
                    if abs(a - b) <= k else 0.0 for b in ms] for a in ms]) for k in Fk}
g = np.zeros((5,) * 4)
for p, q, r, s in np.ndindex(5, 5, 5, 5):
    if ms[p] + ms[q] == ms[r] + ms[s]:
        g[p, q, r, s] = sum(Fk[k] * ck[k][p, r] * ck[k][s, q] for k in Fk)
pop = lambda x: bin(x).count('1')
def annihilator(j):
    cols = [x for x in range(1024) if x >> j & 1]
    return sp.csr_matrix(([(-1.0)**pop(x & ((1 << j) - 1)) for x in cols],
                          ([x ^ (1 << j) for x in cols], cols)), shape=(1024, 1024))
an = [annihilator(j) for j in range(10)]
Eop = [[(an[p].T @ an[r] + an[p + 5].T @ an[r + 5]).tocsr() for r in range(5)] for p in range(5)]
Splus = sum(an[p].T @ an[p + 5] for p in range(5))
SmSp = (Splus.T @ Splus).tocsr()
def sector(N, twoS):
    na = (N + twoS) // 2
    idx = [x for x in range(1024) if pop(x & 31) == na and pop(x >> 5) == N - na]
    Ed = np.array([[Eop[p][r][idx][:, idx].toarray() for r in range(5)] for p in range(5)])
    W = np.einsum('pqrs,qsjk->prjk', g, Ed)
    H2 = 0.5 * (np.matmul(Ed, W).sum((0, 1)) - np.einsum('ps,psik->ik', np.einsum('pqqs->ps', g), Ed))
    ev, U = np.linalg.eigh(SmSp[idx][:, idx].toarray())
    U = U[:, ev < 1e-8]
    D = U.T @ np.einsum('pr,prik->ik', D1, Ed) @ U
    assert abs(np.trace(D)) < 1e-9
    return U.T @ H2 @ U, D
HS = {N: sector(N, min(N, 10 - N)) for N in range(11)}
LS = {4: sector(4, 2), 5: sector(5, 1), 6: sector(6, 0), 7: sector(7, 1)}
e_lf = lambda S, d: np.linalg.eigvalsh(S[0] + d * S[1])[0]
def c_hf(S, d):
    v = np.linalg.eigh(S[0] + d * S[1])[1][:, 0]
    return -v @ S[1] @ v
def degeneracy(S, d):
    w = np.linalg.eigvalsh(S[0] + d * S[1])
    return int(np.sum(w - w[0] < 1e-9))

free = np.linalg.eigvalsh(HS[2][0])
assert abs(free[6] - free[0]) < 1e-12 and abs(free[7] - free[0] - 15 * B) < 1e-12
eg_hs = [0, 0, 0, 0, 1, 2, 2, 2, 2, 3, 4]
eg_ls = {4: 0, 5: 0, 6: 0, 7: 1}
c_hs = [0.4 * (N - eg_hs[N]) - 0.6 * eg_hs[N] for N in range(11)]
c_ls = {N: 0.4 * (N - eg_ls[N]) - 0.6 * eg_ls[N] for N in LS}
assert [degeneracy(HS[N], D0) for N in range(11)] == [1, 3, 3, 1, 2, 1, 3, 3, 1, 2, 1]
assert [degeneracy(LS[N], D0) for N in LS] == [3, 3, 1, 2]
for S, cs in [(HS[N], c_hs[N]) for N in HS] + [(LS[N], c_ls[N]) for N in LS]:
    assert abs(c_hf(S, D0) + (e_lf(S, D0 + 1e-5) - e_lf(S, D0 - 1e-5)) / 2e-5) < 1e-6
    assert abs(c_hf(S, 100.0) - cs) < 1e-4
for N in (1, 3, 4, 5, 6, 8, 9):
    assert abs(c_hf(HS[N], D0) - c_hs[N]) < 1e-9
for N in LS:
    assert c_hf(HS[N], D0) + 0.3 < c_hf(LS[N], D0) < c_ls[N] - 1e-3
for N in (2, 7):
    for d in (1e-4, 0.02, 0.05, 0.5):
        root = np.sqrt(225 * B * B + 18 * B * d + d * d)
        assert abs(e_lf(HS[N], d) - e_lf(HS[N], 0) - 0.5 * (15 * B - 0.6 * d - root)) < 1e-11
        assert abs(c_hf(HS[N], d) - 0.3 - (9 * B + d) / (2 * root)) < 1e-7
print(f"d2,d7: Delta0/B={D0/B:.1f}, sqrt(225B^2+18B Delta+Delta^2)={np.sqrt(225*B*B+18*B*D0+D0*D0):.5f} Eh")

# ---- breathing mode from a Cartesian Hessian of a valence force field
kb, kc = 0.06, 0.004
kt = K0 / 6 - kb - 4 * kc
dots = axes @ axes.T
Fmat = kb * np.eye(6) + kc * (abs(dots) < 0.1) + kt * (dots < -0.9)
def V_ff(x):
    X = x.reshape(7, 3)
    dr = np.linalg.norm(X[1:] - X[0], axis=1) - 4.0
    return 0.5 * dr @ Fmat @ dr
x0, h, I21 = np.vstack([np.zeros(3), 4.0 * axes]).ravel(), 1e-3, np.eye(21)
Hs = np.array([[(V_ff(x0 + h * (a + b)) - V_ff(x0 + h * (a - b)) - V_ff(x0 - h * (a - b))
                 + V_ff(x0 - h * (a + b))) / (4 * h * h) for b in I21] for a in I21])
omega = np.sqrt(K0 / (6 * mL * AMU))
for metal in (40.0, 60.0):
    mass = np.repeat([metal] + [mL] * 6, 3) * AMU
    w2, vec = np.linalg.eigh(Hs / np.sqrt(np.outer(mass, mass)))
    ov = abs(vec.T @ x0 / np.linalg.norm(x0))
    assert ov.max() > 0.999 and abs(np.sqrt(w2[ov.argmax()]) / omega - 1) < 1e-5
print(f"force field k={kb}, k_cis={kc}, k_trans={kt:.5f} Eh/a0^2; breathing omega={omega:.6f} Eh")

# ---- numerical minimisation of the total energy
def total(S, Rs, d0=D0, K=K0, m=m0):
    return lambda R: (K * Rs**2 / (m - 1) * ((Rs / R)**m / m - Rs / R + 1 - 1 / m)
                      + e_lf(S, d0 * (Rs / R)**n))
def relax(S, Rs, d0=D0, K=K0, m=m0):
    E, h = total(S, Rs, d0, K, m), 1e-3
    grad = lambda R: (8 * (E(R + h) - E(R - h)) - E(R + 2 * h) + E(R - 2 * h)) / (12 * h)
    R = brentq(grad, 0.8 * Rs, 1.02 * Rs, xtol=1e-14)
    return R, E(R), (E(R + h) - 2 * E(R) + E(R - h)) / h**2
Rsph = lambda N, s=s0: 4.0 - s * (N - 5)
Lfun = lambda N, d0=D0: n * d0 / (K0 * Rsph(N))

print("second-order coefficient a2 (formula, numerical):")
for name, S, N, m in [('d3', HS[3], 3, 7), ('d3', HS[3], 3, 9), ('d3', HS[3], 3, 12),
                      ('d2', HS[2], 2, 9), ('d6 LS', LS[6], 6, 9)]:
    Rs, c = Rsph(N), c_hf(S, D0)
    dc = (c_hf(S, D0 + 1e-5) - c_hf(S, D0 - 1e-5)) / 2e-5
    a2 = (m + 4) / 2 - (n + 1) - n * D0 * dc / c
    est = []
    for K in (20 * K0, 40 * K0):
        lam = n * c * D0 / (K * Rs**2)
        R, E, _ = relax(S, Rs, K=K, m=m)
        est.append((R / Rs - 1 + lam) / lam**2)
        assert abs((E - e_lf(S, D0)) / (-0.5 * K * Rs**2 * lam**2) - 1) < 0.03
    assert abs(2 * est[1] - est[0] - a2) < 0.02
    print(f"  {name}, m={m}: {a2:.3f}, {2*est[1]-est[0]:.3f}")

print("high spin: N, Rs/a0, L/a0, c count, c eff, dR lin/a0, dR exact/a0, R/a0, dR exact/pm")
hs = {N: relax(HS[N], Rsph(N)) for N in HS}
for N in HS:
    c = c_hf(HS[N], D0)
    lin, ex = -c * Lfun(N), hs[N][0] - Rsph(N)
    assert abs(ex - lin) < 0.05 * abs(lin) + 1e-8
    if N not in (2, 7):
        lam = c * Lfun(N) / Rsph(N)
        rho = np.exp(-np.arcsinh(4 * lam) / 4)
        assert abs(hs[N][0] / Rsph(N) - rho) < 1e-8
        assert abs(hs[N][2] / (K0 * rho**-7 * np.sqrt(1 + 16 * lam**2)) - 1) < 1e-4
    print(f" d{N:<2d} {Rsph(N):.2f} {Lfun(N):.4f} {abs(c_hs[N]):.1f} {abs(c):.3f} "
          f"{lin:8.4f} {ex:8.4f} {hs[N][0]:.4f} {ex*PM:6.2f}")
minima = lambda R: [N for N in range(1, 10) if R[N] < R[N - 1] and R[N] < R[N + 1]]
assert minima([hs[N][0] for N in HS]) == [3, 8] and s0 < 0.6 * Lfun(3)
steep = 0.10
assert steep > 0.6 * n * D0 / (K0 * Rsph(9, steep))
assert minima([relax(HS[N], Rsph(N, steep))[0] for N in HS]) == []
print(f"leading-order dip threshold 0.6L (L held constant): d3 {0.6*Lfun(3):.4f} a0, d8 {0.6*Lfun(8):.4f} a0; slope {steep} a0 gives no minima")
print(f"R(d4)-R(d3)={hs[4][0]-hs[3][0]:.4f} a0, R(d9)-R(d8)={hs[9][0]-hs[8][0]:.4f} a0")
print(f"d3: lambda={c_hs[3]*Lfun(3)/Rsph(3):.4f}, K_eff={hs[3][2]:.4f} Eh/a0^2")
print(f"d8: lambda={c_hs[8]*Lfun(8)/Rsph(8):.4f}, K_eff={hs[8][2]:.4f} Eh/a0^2")

print("low spin: N, c count, c eff, R_LS/a0, R_HS-R_LS count, lin, exact/a0, exact/pm, E_LS-E_HS/Eh")
for N in LS:
    R, E, _ = relax(LS[N], Rsph(N))
    lin = (c_hf(LS[N], D0) - c_hf(HS[N], D0)) * Lfun(N)
    ex = hs[N][0] - R
    assert abs(ex / lin - 1) < 0.15 and E > hs[N][1]
    print(f" d{N} {c_ls[N]:.1f} {c_hf(LS[N], D0):.3f} {R:.4f} {(c_ls[N]-c_hs[N])*Lfun(N):.4f} "
          f"{lin:.4f} {ex:.4f} {ex*PM:.2f} {E-hs[N][1]:.4f}")

R6 = Rsph(6)
d_vert = brentq(lambda d: e_lf(LS[6], d) - e_lf(HS[6], d), 0.05, 0.09)
d_rel = brentq(lambda d: relax(LS[6], R6, d)[1] - relax(HS[6], R6, d)[1], 0.05, 0.08, xtol=1e-8)
lo, hi = relax(LS[6], R6, d_rel), relax(HS[6], R6, d_rel)
cl, ch = c_hf(LS[6], d_rel), c_hf(HS[6], d_rel)
lin = (cl - ch) * Lfun(6, d_rel)
assert d_rel < d_vert and lo[2] > hi[2] and abs((hi[0] - lo[0]) / lin - 1) < 0.15
print(f"d6 crossover Delta0: fixed bonds {d_vert:.4f} Eh, relaxed bonds {d_rel:.4f} Eh")
print(f"d6 at relaxed crossover: L={Lfun(6, d_rel):.4f} a0, c_LS={cl:.3f}, c_HS={ch:.3f}")
print(f"  R_HS={hi[0]:.4f} a0, R_LS={lo[0]:.4f} a0")
print(f"  R_HS-R_LS: linear {lin:.4f} a0 = {lin*PM:.1f} pm, exact {hi[0]-lo[0]:.4f} a0 = {(hi[0]-lo[0])*PM:.1f} pm")
print(f"  Delta_HS={d_rel*(R6/hi[0])**n:.4f} Eh, Delta_LS={d_rel*(R6/lo[0])**n:.4f} Eh, ratio={(hi[0]/lo[0])**n:.3f}")
print(f"  K_HS={hi[2]:.3f}, K_LS={lo[2]:.3f} Eh/a0^2, omega_LS/omega_HS={np.sqrt(lo[2]/hi[2]):.3f}")
print(f"  relaxation energy: LS {lo[1]-e_lf(LS[6], d_rel):.4f} Eh, HS {hi[1]-e_lf(HS[6], d_rel):.4f} Eh")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: K=0.5 Eh/a0^2, Delta0=0.05 Eh, B=0.004 Eh, C=0.016 Eh, n=5, m=9
inputs: Rs=4.0-0.04(N-5) a0, ligand mass=18.0 u
conversions: 1 a0=52.918 pm, 1 Eh=219475 cm^-1, 1 u=1822.9 m_e
point charges q=1, R=4 a0, alpha=0.8 a0^-2: Delta=0.01001 Eh, n=5.000
point charges q=1, R=4 a0, alpha=0.15 a0^-2: Delta=0.17551 Eh, n=2.329
sigma-only model: Delta=3.000 e_sigma, barycentre=0.400 Delta
d2,d7: Delta0/B=12.5, sqrt(225B^2+18B Delta+Delta^2)=0.09849 Eh
force field k=0.06, k_cis=0.004, k_trans=0.00733 Eh/a0^2; breathing omega=0.001594 Eh
second-order coefficient a2 (formula, numerical):
  d3, m=7: -0.500, -0.500
  d3, m=9: 0.500, 0.500
  d3, m=12: 2.000, 2.000
  d2, m=9: 0.091, 0.091
  d6 LS, m=9: 0.296, 0.296
high spin: N, Rs/a0, L/a0, c count, c eff, dR lin/a0, dR exact/a0, R/a0, dR exact/pm
 d0  4.20 0.1190 0.0 0.000  -0.0000  -0.0000 4.2000  -0.00
 d1  4.16 0.1202 0.4 0.400  -0.0481  -0.0478 4.1122  -2.53
 d2  4.12 0.1214 0.8 0.737  -0.0894  -0.0891 4.0309  -4.71
 d3  4.08 0.1225 1.2 1.200  -0.1471  -0.1440 3.9360  -7.62
 d4  4.04 0.1238 0.6 0.600  -0.0743  -0.0735 3.9665  -3.89
 d5  4.00 0.1250 0.0 0.000   0.0000  -0.0000 4.0000  -0.00
 d6  3.96 0.1263 0.4 0.400  -0.0505  -0.0502 3.9098  -2.65
 d7  3.92 0.1276 0.8 0.737  -0.0940  -0.0936 3.8264  -4.95
 d8  3.88 0.1289 1.2 1.200  -0.1546  -0.1510 3.7290  -7.99
 d9  3.84 0.1302 0.6 0.600  -0.0781  -0.0773 3.7627  -4.09
 d10 3.80 0.1316 0.0 0.000   0.0000  -0.0000 3.8000  -0.00
leading-order dip threshold 0.6L (L held constant): d3 0.0735 a0, d8 0.0773 a0; slope 0.1 a0 gives no minima
R(d4)-R(d3)=0.0304 a0, R(d9)-R(d8)=0.0337 a0
d3: lambda=0.0360, K_eff=0.6496 Eh/a0^2
d8: lambda=0.0399, K_eff=0.6685 Eh/a0^2
low spin: N, c count, c eff, R_LS/a0, R_HS-R_LS count, lin, exact/a0, exact/pm, E_LS-E_HS/Eh
 d4 1.6 1.507 3.8563 0.1238 0.1122 0.1102 5.83 0.0364
 d5 2.0 1.847 3.7728 0.2500 0.2309 0.2272 12.02 0.0872
 d6 2.4 2.297 3.6806 0.2525 0.2395 0.2292 12.13 0.0113
 d7 1.8 1.710 3.7066 0.1276 0.1241 0.1198 6.34 0.0162
d6 crossover Delta0: fixed bonds 0.0681 Eh, relaxed bonds 0.0538 Eh
d6 at relaxed crossover: L=0.1358 a0, c_LS=2.304, c_HS=0.400
  R_HS=3.9061 a0, R_LS=3.6601 a0
  R_HS-R_LS: linear 0.2585 a0 = 13.7 pm, exact 0.2460 a0 = 13.0 pm
  Delta_HS=0.0576 Eh, Delta_LS=0.0797 Eh, ratio=1.384
  K_HS=0.551, K_LS=0.901 Eh/a0^2, omega_LS/omega_HS=1.279
  relaxation energy: LS -0.0282 Eh, HS -0.0008 Eh
ALL CHECKS PASSED
```
